# Bandgap reference: zero-slope condition and residual bow

## Model

The reference is $V_{ref}=V_{BE}+K\,kT/q$ with constant $K$. The transistor obeys $I_C=I_S e^{qV_{BE}/kT}$ and $I_S\propto T^{\eta}e^{-qV_{G0}/kT}$, with $\eta$ and $V_{G0}$ constant. A voltage proportional to $T$ across the bias resistor sets $I_C$, and

$$R=R_0[1+\alpha(T-T_0)]>0 .$$

Let $\tau=T/T_0$, $a=\alpha T_0$ and $V_0=V_{BE}(T_0)$. Taking the logarithm of $I_C/I_S$ relative to $T_0$ gives

$$V_{BE}=V_{G0}-\tau(V_{G0}-V_0)-\frac{kT}{q}\left[(\eta-1)\ln\tau+\ln(1+a(\tau-1))\right].$$

At $T_0$ the current has the local exponent $m=d\ln I_C/d\ln T=1-a$. Zero slope there requires

$$K=\eta-m+\frac{q(V_{G0}-V_0)}{kT_0},\qquad V_{ref}(T_0)=V_{G0}+(\eta-m)\frac{kT_0}{q}.$$

## Dimensional analysis

With the voltage unit $kT_0/q$, the quantity $u=q(V_{ref}-V_{G0})/kT_0$ depends on $\tau,\eta,a$:

$$u=\tau\left[\eta-m-(\eta-1)\ln\tau-\ln(1+a(\tau-1))\right].$$

$V_{G0}$ and $V_0$ have dropped out of $u$. Expanding in $x=\tau-1$,

$$u=\eta-m-\frac{B}{2}x^2+\frac{D}{6}x^3+\dots,$$

$$B=\eta-m^2,\qquad D=\eta-1+3a^2-2a^3 .$$

The peak height contains $m$, but the bow contains $m^2$, because the exponent itself drifts with temperature. For a strict power law $I_C\propto T^m$, instead, $u=(\eta-m)\tau(1-\ln\tau)$ and $B=\eta-m$.

## Regimes and crossovers

The numbers use $T_0=$ 300 K, $\alpha=$ 1500 ppm/K and assumed model parameters $\eta=$ 3.5, $V_{G0}=$ 1.2 V, $V_0=$ 0.65 V. Hence $a=$ 0.450 and $m=$ 0.550. The first two rows need $0<a<1$ and $\eta>1$; each crossover there equates the magnitudes of the two terms.

| Regime | Leading term | Correction | Crossover |
|---|---|---|---|
| $u$, $\tau\to0$ | $-(\eta-1)\tau\ln\tau$ | $\tau[\eta-m-\ln(1-a)]$ | 72.6 K |
| $u$, $\tau\to\infty$ | $-\eta\tau\ln\tau$ | $\tau[\eta-m-\ln a]$ | 875 K |
| $B$, small $a$ | $\eta-1$ | $2a$ | $B=0$ at $a=1\pm\sqrt\eta$ |
| $B$, large $\lvert a\rvert$ | $-a^2$ | $2a$ | same |
| $B$, large $\eta$ | $\eta$ | $-m^2$ | $\eta=m^2=$ 0.302 |
| $B$, small $\eta$ | $-m^2$ | $\eta$ | same |
| $K$, large $V_{G0}-V_0$ | $q(V_{G0}-V_0)/kT_0$ | $\eta-m$ | 76.3 mV |
| $K$, small $V_{G0}-V_0$ | $\eta-m$ | $q(V_{G0}-V_0)/kT_0$ | same |

At fixed $\alpha$ and $\Delta T=T-T_0$, the quadratic drop is

$$\frac{k\,\Delta T^2}{2q}\left[\frac{\eta-1}{T_0}+2\alpha-\alpha^2T_0\right].$$

It therefore scales as $1/T_0$ for small $T_0$, and for $\alpha>0$ it changes sign at $T_0=(1+\sqrt\eta)/\alpha$.

## Numbers for the setting

The model gives $K=$ 24.2 and $V_{ref}(T_0)=$ 1.2763 V. For $\Delta T=\pm$60 K:

| Quantity | Drop (mV) |
|---|---|
| Quadratic term, $B=\eta-m^2$ | 1.65 |
| Power law with the same $m$, quadratic term | 1.53 |
| Full $u$, hot end | 1.56 |
| Full $u$, cold end | 1.76 |

The cold drop is larger, as $D>0$ requires at cubic order.

## Cancelling the bow

Add $C(V_{BE1}-V_{BE2})$, where device 1 is the original transistor and device 2 has the same $\eta$ and $V_{G0}$, and readjust $K$. For power-law currents with $m_1\ne m_2$, $C=(\eta-m_1)/(m_1-m_2)$ removes the whole $T\ln T$ term.

With the resistor above, bias device 2 by a constant voltage across a resistor of the same $\alpha$. The difference then contains $(kT/q)\ln\tau$ plus a term proportional to $T$. Choosing $C=B$ removes the quadratic bow and leaves

$$u=-a(1-a)-\frac{a(1-a)^2}{3}x^3+\dots$$

The full expression gives shifts from $V_{ref}(T_0)$ of −8.02 µV at the hot end and 11.2 µV at the cold end.